**Melt thickness from the conductance of a silicon stripe**

The program tests d = ρ(L/W)/R_m, where d is the liquid thickness, ρ the liquid resistivity, L and W the stripe length and width, and R_m the resistance of the melt branch alone. For 8×10⁻⁷ Ω m, L/W = 10 and 80 Ω it gives 100 nm. A three-dimensional finite-volume solution of the current flow asserts that liquid and solid conductances add, and that uneven melts return the arithmetic mean across the width and the harmonic mean along the length. A simulated circuit with inductance asserts the formula for the rate at which the liquid thins and the thickness offset caused by the delay. Further assertions cover the signal sensitivity, the electron mean free path, the surface-scattering offset and the exponential estimate of conduction in the solid. With rough material values, the hot solid conducts like about 15 nm of liquid, so the electrodes see 69.7 Ω when the melt branch has 80 Ω. If the electrodes themselves saw 80 Ω, the melt would be about 85 nm thick.

## Verification by program

```python
"""Melt thickness from the transient conductance of a silicon stripe.

Result under test: d = rho * (L/W) / R_melt, where d is liquid thickness,
rho liquid resistivity, L and W stripe length and width, and R_melt the
resistance of the melt branch. Also tested: addition of the solid branch,
averages for uneven melts, liquid thinning rate, and measurement offsets.
Material inputs marked rough are typical values, not computed properties.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Given data and round example parameters, SI units
rho = 8e-7
aspect = 10.0
R_melt = 80.0
width = 50e-6
length = aspect * width
film = 500e-9
R_load = 50.0
bias = 5.0
speed = 3.0
inductance = 10e-9
contact = 2.0
rise_time = 1e-9

# Rough silicon inputs near the melting point
T_melt = 1685.0
density_liquid = 2570.0
density_solid = 2300.0
latent_heat = 1.8e6
kappa_solid = 25.0
heat_capacity = 1000.0
solid_ratio = 1 / 20
activation_eV = 0.60
molar_mass = 28.085e-3

d = rho * aspect / R_melt


def box_conductance(sigma, size):
    """Finite-volume conductance between the two end faces normal to x."""
    shape = sigma.shape
    step = np.array(size) / np.array(shape)
    index = np.arange(sigma.size).reshape(shape)
    diagonal = np.zeros(sigma.size)
    rows, cols, values = [], [], []
    for axis in range(3):
        low = [slice(None)] * 3
        high = [slice(None)] * 3
        low[axis] = slice(None, -1)
        high[axis] = slice(1, None)
        low, high = tuple(low), tuple(high)
        a, b = sigma[low], sigma[high]
        geometry = np.prod(step) / step[axis]**2
        g = (geometry * 2 * a * b / (a + b)).ravel()
        i, j = index[low].ravel(), index[high].ravel()
        np.add.at(diagonal, i, g)
        np.add.at(diagonal, j, g)
        rows.extend([i, j])
        cols.extend([j, i])
        values.extend([-g, -g])
    end_geometry = 2 * step[1] * step[2] / step[0]
    left, right = index[0].ravel(), index[-1].ravel()
    g_left = end_geometry * sigma[0].ravel()
    g_right = end_geometry * sigma[-1].ravel()
    diagonal[left] += g_left
    diagonal[right] += g_right
    source = np.zeros(sigma.size)
    source[left] = g_left
    every = np.arange(sigma.size)
    rows.append(every)
    cols.append(every)
    values.append(diagonal)
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(sigma.size, sigma.size)).tocsc()
    potential = spsolve(matrix, source)
    return np.sum(g_left * (1 - potential[left]))


# Solid branch: interface heat balance and activated conductivity
gradient = density_liquid * latent_heat * speed / kappa_solid
activation_K = activation_eV * sc.e / sc.k


def relative_solid_sigma(z):
    temperature = T_melt - gradient * z
    return solid_ratio * np.exp(-activation_K
                                * (1 / temperature - 1 / T_melt))


def solid_equivalent(thickness):
    """Liquid thickness with the same conductance as the solid layer."""
    return quad(relative_solid_sigma, 0, thickness)[0]


melted_solid = d * density_liquid / density_solid
solid_left = film - melted_solid
equivalent = solid_equivalent(solid_left)
decay = T_melt**2 / (activation_K * gradient)
estimate = solid_ratio * decay * (1 - np.exp(-solid_left / decay))
assert abs(estimate / equivalent - 1) < 0.05  # linearized inverse temperature

# Field solution with a flat melt over a graded solid
dz = 10e-9
solid_test = 380e-9
z_solid = (np.arange(38) + 0.5) * dz
profile = np.r_[np.ones(10), relative_solid_sigma(z_solid)] / rho
sigma_flat = np.broadcast_to(profile, (20, 2, 48)).copy()
G_flat = box_conductance(sigma_flat, (length, width, 48 * dz))
d_field = rho * aspect * G_flat - solid_equivalent(solid_test)
assert abs(d_field / d - 1) < 1e-4

# Uneven melts: half the stripe at 80 nm and half at 120 nm
cell = 20e-9
background = 1e-4 / rho
along = np.full((200, 1, 6), background)
along[:100, :, :4] = 1 / rho
along[100:, :, :6] = 1 / rho
d_along = rho * aspect * box_conductance(
    along, (length, width, 6 * cell))
harmonic = 2 / (1 / 80e-9 + 1 / 120e-9)
assert abs(d_along / harmonic - 1) < 3e-3  # finite cell at the step
across = np.full((20, 10, 6), background)
across[:, :5, :4] = 1 / rho
across[:, 5:, :6] = 1 / rho
d_across = rho * aspect * box_conductance(
    across, (length, width, 6 * cell))
assert abs(d_across / 100e-9 - 1) < 1e-3  # weak background conduction

# Load signal and its sensitivity
current = bias / (R_load + R_melt)
signal = current * R_load


def thickness_from_signal(voltage):
    resistance = R_load * (bias / voltage - 1)
    return rho * aspect / resistance


assert abs(thickness_from_signal(signal) / d - 1) < 1e-12
sensitivity = bias / (bias - signal)
small = 1e-5
numeric_sensitivity = (np.log(thickness_from_signal(signal * (1 + small)))
                       - np.log(thickness_from_signal(signal * (1 - small)))
                       ) / (2 * small)
assert abs(numeric_sensitivity / sensitivity - 1) < 1e-6

# Inductive transient in nm, ns, ohm and nH
resistance_thickness = rho * aspect * 1e9
inductance_nH = inductance * 1e9
d_start = 150.0
time_100 = (d_start - d * 1e9) / speed


def current_rate(time, value):
    resistance = resistance_thickness / (d_start - speed * time)
    return (bias - (R_load + resistance) * value) / inductance_nH


start_current = bias / (R_load + resistance_thickness / d_start)
times = time_100 + np.array([-0.5, 0.0, 0.5])
transient = solve_ivp(current_rate, (0, times[-1]), [start_current],
                      method="Radau", t_eval=times, rtol=1e-10, atol=1e-13)
assert transient.success
R_seen = bias / transient.y[0] - R_load
R_slope = (R_seen[2] - R_seen[0]) / (times[2] - times[0])
speed_seen = resistance_thickness * R_slope / R_seen[1]**2
assert abs(speed_seen / speed - 1) < 0.01  # inductance and time spacing
lag_offset = speed * inductance / (R_load + R_melt)
lag_seen = resistance_thickness / R_seen[1] - d * 1e9
assert abs(lag_seen / (lag_offset * 1e9) - 1) < 0.03  # first order in lag

# Free-electron mean free path in atomic units, checked in SI
bohr = sc.physical_constants["atomic unit of length"][0]
rho_atomic_unit = sc.hbar * bohr / sc.e**2
electron_density = 4 * density_liquid * sc.N_A / molar_mass
n_au = electron_density * bohr**3
k_fermi_au = (3 * np.pi**2 * n_au)**(1 / 3)
rho_au = rho / rho_atomic_unit
path_au = k_fermi_au / (n_au * rho_au)
path = path_au * bohr
fermi_speed = sc.hbar * (3 * np.pi**2 * electron_density)**(1 / 3) / sc.m_e
relaxation = sc.m_e / (electron_density * sc.e**2 * rho)
assert abs(path / (fermi_speed * relaxation) - 1) < 1e-6

# Diffuse scattering at both melt surfaces: average over depth and direction
nodes, weights = np.polynomial.legendre.leggauss(300)
u = (nodes + 1) / 2
w = weights / 2
depth = d * u**4
depth_weight = 4 * u**3 * w
loss = np.exp(-depth[:, None] / (path * u[None, :]))
fraction_lost = 1.5 * np.sum(depth_weight[:, None] * w[None, :]
                             * (1 - u[None, :]**2) * loss)
surface_offset = 3 * path / 8
assert abs(fraction_lost * d / surface_offset - 1) < 0.01

# Interpretation of 80 ohm as a terminal resistance


def terminal_mismatch(thickness):
    remaining = film - thickness * density_liquid / density_solid
    return thickness + solid_equivalent(remaining) - d


d_terminal = brentq(terminal_mismatch, 10e-9, d)
terminal_resistance = rho * aspect / (d + equivalent)
d_contact = rho * aspect / (R_melt - contact)

# Other neglected effects
frequency = 0.35 / rise_time
skin = np.sqrt(2 * rho / (sc.mu_0 * 2 * np.pi * frequency))
lateral_length = skin**2 / d
melt_life = d / speed
joule_power = current**2 * R_melt
melt_heat = density_liquid * heat_capacity * length * width * d
joule_rise = joule_power * melt_life / melt_heat
assert d < 0.05 * skin and width < 0.05 * lateral_length


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Liquid resistivity", rho, "ohm m")
show("Length-to-width ratio", aspect, "(dimensionless)")
show("Melt-branch resistance", R_melt, "ohm")
show("Melt thickness", d * 1e9, "nm")
show("Melt thickness converted", d * 1e10, "angstrom")
show("Melt conductance", 1e3 / R_melt, "mS")
show("Stripe length", length * 1e6, "um")
show("Stripe width", width * 1e6, "um")
show("Initial film thickness", film * 1e9, "nm")
show("Load resistance", R_load, "ohm")
show("Bias", bias, "V")
show("Load signal, melt branch only", signal, "V")
show("Current, melt branch only", current * 1e3, "mA")
show("Relative thickness/signal sensitivity", sensitivity, "(dimensionless)")
show("Assumed liquid thinning rate", speed, "m/s")
show("Resistance slope at this thickness", R_melt * speed / d * 1e-9, "ohm/ns")
show("Speed recovered from circuit simulation", speed_seen, "m/s")
show("Flat-melt thickness from field solution", d_field * 1e9, "nm")
show("80/120 nm along length, field result", d_along * 1e9, "nm")
show("80/120 nm along length, harmonic mean", harmonic * 1e9, "nm")
show("80/120 nm across width, field result", d_across * 1e9, "nm")
show("Rough melting temperature", T_melt, "K")
show("Rough liquid density", density_liquid, "kg/m3")
show("Rough solid density", density_solid, "kg/m3")
show("Rough latent heat", latent_heat, "J/kg")
show("Rough solid thermal conductivity", kappa_solid, "W/(m K)")
show("Rough solid/liquid conductivity ratio", solid_ratio, "(dimensionless)")
show("Rough conduction activation energy", activation_eV, "eV")
show("Solid thickness that melted", melted_solid * 1e9, "nm")
show("Solid thickness remaining", solid_left * 1e9, "nm")
show("Temperature gradient in solid", gradient * 1e-9, "K/nm")
show("Solid conductivity decay length", decay * 1e9, "nm")
show("Solid branch as liquid thickness", equivalent * 1e9, "nm")
show("Exponential estimate of solid branch", estimate * 1e9, "nm")
show("Terminal resistance with 100 nm melt", terminal_resistance, "ohm")
show("Melt if terminal resistance is 80 ohm", d_terminal * 1e9, "nm")
show("Assumed contact resistance", contact, "ohm")
show("Melt if 80 ohm includes contacts", d_contact * 1e9, "nm")
show("Thickness change for 5% resistivity change", 0.05 * d * 1e9, "nm")
show("Assumed loop inductance", inductance_nH, "nH")
show("Inductive thickness offset, formula", lag_offset * 1e9, "nm")
show("Inductive thickness offset, simulation", lag_seen, "nm")
show("Liquid resistivity in atomic units", rho_au, "a.u.")
show("Valence electron density", n_au, "a.u.")
show("Fermi wave number", k_fermi_au, "a.u.")
show("Electron mean free path", path * 1e9, "nm")
show("Surface-scattering offset, formula", surface_offset * 1e9, "nm")
show("Surface-scattering offset, quadrature", fraction_lost * d * 1e9, "nm")
show("Assumed electrical rise time", rise_time * 1e9, "ns")
show("Skin depth", skin * 1e6, "um")
show("Lateral current-crowding length", lateral_length * 1e3, "mm")
show("Remaining melt lifetime", melt_life * 1e9, "ns")
show("Rough liquid heat capacity", heat_capacity, "J/(kg K)")
show("Joule power in melt", joule_power, "W")
show("Joule temperature rise, fixed 100 nm melt", joule_rise, "K")
print("OK")
```

Running it gives:

```
Liquid resistivity: 8e-07 ohm m
Length-to-width ratio: 10 (dimensionless)
Melt-branch resistance: 80 ohm
Melt thickness: 100 nm
Melt thickness converted: 1000 angstrom
Melt conductance: 12.5 mS
Stripe length: 500 um
Stripe width: 50 um
Initial film thickness: 500 nm
Load resistance: 50 ohm
Bias: 5 V
Load signal, melt branch only: 1.923 V
Current, melt branch only: 38.46 mA
Relative thickness/signal sensitivity: 1.625 (dimensionless)
Assumed liquid thinning rate: 3 m/s
Resistance slope at this thickness: 2.4 ohm/ns
Speed recovered from circuit simulation: 3.005 m/s
Flat-melt thickness from field solution: 100 nm
80/120 nm along length, field result: 95.91 nm
80/120 nm along length, harmonic mean: 96 nm
80/120 nm across width, field result: 100 nm
Rough melting temperature: 1685 K
Rough liquid density: 2570 kg/m3
Rough solid density: 2300 kg/m3
Rough latent heat: 1.8e+06 J/kg
Rough solid thermal conductivity: 25 W/(m K)
Rough solid/liquid conductivity ratio: 0.05 (dimensionless)
Rough conduction activation energy: 0.6 eV
Solid thickness that melted: 111.7 nm
Solid thickness remaining: 388.3 nm
Temperature gradient in solid: 0.5551 K/nm
Solid conductivity decay length: 734.6 nm
Solid branch as liquid thickness: 14.76 nm
Exponential estimate of solid branch: 15.08 nm
Terminal resistance with 100 nm melt: 69.71 ohm
Melt if terminal resistance is 80 ohm: 84.78 nm
Assumed contact resistance: 2 ohm
Melt if 80 ohm includes contacts: 102.6 nm
Thickness change for 5% resistivity change: 5 nm
Assumed loop inductance: 10 nH
Inductive thickness offset, formula: 0.2308 nm
Inductive thickness offset, simulation: 0.2309 nm
Liquid resistivity in atomic units: 3.68 a.u.
Valence electron density: 0.03266 a.u.
Fermi wave number: 0.9889 a.u.
Electron mean free path: 0.4354 nm
Surface-scattering offset, formula: 0.1633 nm
Surface-scattering offset, quadrature: 0.1633 nm
Assumed electrical rise time: 1 ns
Skin depth: 24.06 um
Lateral current-crowding length: 5.79 mm
Remaining melt lifetime: 33.33 ns
Rough liquid heat capacity: 1000 J/(kg K)
Joule power in melt: 0.1183 W
Joule temperature rise, fixed 100 nm melt: 0.614 K
OK
```
